# Marginalising linear nuisance parameters in a film-thickness fit

A reflectance scan of a thin film depends on the film and on the instrument. Let $d$ be a column of $M$ data, $\theta$ the film parameters and $\eta$ the $q$ instrumental, or nuisance, parameters, with

$$d=f(\theta)+A\eta+\varepsilon,\qquad \varepsilon\sim\mathcal N(0,N),\qquad \eta\sim\mathcal N(\mu,P).$$

Here $f$ is a smooth, possibly nonlinear model, and $\mathcal N(m,S)$ is a Gaussian with mean $m$ and covariance $S$. The noise $\varepsilon$ is independent of $\eta$; $N$ and $P$ are symmetric and positive definite; and $A$, $N$, $P$ and $\mu$ do not depend on $\theta$. The prior of $\theta$ is flat, and the data are assumed to make the posterior normalisable.

One may fit $\theta$ and $\eta$ together, or integrate $\eta$ out and fit $\theta$ alone. The problem is to compare the two results.

## (a) Separating the nuisance parameters

**Write the joint objective as a square in $\eta$ plus a remainder that depends on $\theta$ alone.**

Up to a constant, $-2\ln$ of the joint density of $d$ and $\eta$ at given $\theta$ is

$$Q=(d-f-A\eta)^TN^{-1}(d-f-A\eta)+(\eta-\mu)^TP^{-1}(\eta-\mu).$$

The second term acts like $q$ further measurements, with values $\mu$ and covariance $P$. Put $r=d-f(\theta)-A\mu$ and $u=\eta-\mu$, so that $d-f-A\eta=r-Au$. Expanding gives

$$Q=r^TN^{-1}r-2u^TA^TN^{-1}r+u^TKu,\qquad K=P^{-1}+A^TN^{-1}A.$$

The matrix $K$ is positive definite because $P^{-1}$ is, so it has an inverse. Define $\hat u=K^{-1}A^TN^{-1}r$. Since

$$(u-\hat u)^TK(u-\hat u)=u^TKu-2u^TA^TN^{-1}r+r^TN^{-1}AK^{-1}A^TN^{-1}r,$$

subtracting the last term restores $Q$:

$$Q=(u-\hat u)^TK(u-\hat u)+r^TWr,\qquad W=N^{-1}-N^{-1}AK^{-1}A^TN^{-1}. \tag{1}$$

## (b) The enlarged covariance

**At fixed $\theta$, find the covariance $C$ of the data when $\eta$ is random, and relate it to $W$.**

The deviation of the data from their mean $f+A\mu$ is $Au+\varepsilon$. The two parts are independent, so

$$C=N+APA^T.$$

Multiply $C$ by $W$:

$$CW=1+APA^TN^{-1}-AK^{-1}A^TN^{-1}-APA^TN^{-1}AK^{-1}A^TN^{-1}.$$

In the second term insert $1=KK^{-1}$ after $P$. The last three terms then share outer factors:

$$CW=1+A\left[PK-1-PA^TN^{-1}A\right]K^{-1}A^TN^{-1}.$$

From the definition of $K$, $PK=1+PA^TN^{-1}A$, and the bracket vanishes. Hence $W=C^{-1}$, which is the Woodbury identity:

$$(N+APA^T)^{-1}=N^{-1}-N^{-1}A\,(P^{-1}+A^TN^{-1}A)^{-1}A^TN^{-1}. \tag{2}$$

The best nuisance values can also be written with $C$. We have

$$A^TN^{-1}C=A^T+A^TN^{-1}APA^T=KPA^T.$$

Multiplying by $K^{-1}$ from the left and $C^{-1}$ from the right gives $K^{-1}A^TN^{-1}=PA^TC^{-1}$, so

$$\hat\eta(\theta)=\mu+PA^TC^{-1}r. \tag{3}$$

Thus a fit that never contained $\eta$ still allows it to be recovered.

## (c) Estimates from the two fits

**Integrate over $\eta$, then minimise over $\eta$ instead, and compare the estimates of $\theta$.**

By (1) and (2), the integral of the joint density over $u$ is

$$p(d|\theta)=\frac{e^{-r^TC^{-1}r/2}}{(2\pi)^{(M+q)/2}\sqrt{\det N\det P}}\int e^{-(u-\hat u)^TK(u-\hat u)/2}\,d^qu .$$

The integral equals $(2\pi)^{q/2}/\sqrt{\det K}$. The centre $\hat u$ depends on $\theta$, but a shift of centre does not change an integral over all space. Therefore

$$p(d|\theta)=\frac{e^{-r^TC^{-1}r/2}}{(2\pi)^{M/2}\sqrt{\det N\det P\det K}} .$$

This must integrate to one over $d$, which requires

$$\det C=\det N\,\det P\,\det K. \tag{4}$$

The marginal density is thus the normalised Gaussian with mean $f(\theta)+A\mu$ and covariance $C$. As $C$ does not contain $\theta$, maximising it means minimising $r^TC^{-1}r$.

In the joint fit, the square in (1) is smallest at $u=\hat u$, where it is zero:

$$\min_\eta Q(\theta,\eta)=r^TC^{-1}r. \tag{5}$$

The two objectives agree at every $\theta$, so they have the same minima and the same minimum $\chi^2$. No linearisation of $f$ was used. A prior on $\theta$ would multiply both densities by the same factor and leave the agreement intact.

## (d) Covariances from the two fits

**Compare the covariance of $\theta$ in the two fits, first in the Gauss–Newton approximation and then with the full second derivatives.**

Let $J=\partial f/\partial\theta$, and assume that its columns are linearly independent. The Gauss–Newton approximation drops the second derivatives of $f$. The curvature matrix of $Q/2$ in $(\theta,\eta)$ is then

$$F=\begin{pmatrix}J^TN^{-1}J&J^TN^{-1}A\\A^TN^{-1}J&K\end{pmatrix}.$$

To find the $\theta$ block of $F^{-1}$, solve $F(a,b)^T=(v,0)^T$. The second row gives $b=-K^{-1}A^TN^{-1}Ja$. Insertion in the first row gives

$$\left(J^TN^{-1}J-J^TN^{-1}AK^{-1}A^TN^{-1}J\right)a=J^TC^{-1}J\,a=v .$$

Hence

$$(F^{-1})_{\theta\theta}=(J^TC^{-1}J)^{-1}, \tag{6}$$

which is the covariance of the reduced fit.

For the full curvature, let $h=Q/2$, with subscripts for derivatives, and let $\phi(\theta)=h(\theta,\hat\eta(\theta))$. Since $h_\eta=0$ along $\hat\eta(\theta)$, the first derivative is $\phi_\theta=h_\theta$. Differentiating once more, and also differentiating the condition $h_\eta=0$, gives

$$\phi_{\theta\theta}=h_{\theta\theta}+h_{\theta\eta}\frac{\partial\hat\eta}{\partial\theta},\qquad h_{\eta\theta}+h_{\eta\eta}\frac{\partial\hat\eta}{\partial\theta}=0 .$$

Eliminating the derivative of $\hat\eta$,

$$\phi_{\theta\theta}=h_{\theta\theta}-h_{\theta\eta}h_{\eta\eta}^{-1}h_{\eta\theta}. \tag{7}$$

By the same elimination as before, the inverse of the right side is the $\theta$ block of the inverse joint Hessian. The left side is the Hessian of $r^TC^{-1}r/2$. The two covariances agree again, provided that the Hessian is invertible.

This equality is between joint and reduced fits, not between Gauss–Newton and full Hessian. Differentiating $r^TC^{-1}r/2$ twice gives

$$\phi_{\theta\theta}=J^TC^{-1}J-\sum_i(C^{-1}r)_i\,\nabla_\theta\nabla_\theta f_i ,$$

and the last term matters when residuals and model curvature are not small.

## (e) Narrow priors, wide priors and neglected nuisances

**Find the limits of the error bar as the prior narrows or widens, and the true scatter of a fit that sets $\eta=\mu$.**

For $P\to0$, $C\to N$ and the covariance becomes $(J^TN^{-1}J)^{-1}$: the instrument is known. For $P^{-1}\to0$, with linearly independent columns of $A$,

$$C^{-1}\to N^{-1}-N^{-1}A(A^TN^{-1}A)^{-1}A^TN^{-1}.$$

This matrix gives zero when applied to $A$, so any part of the signal that looks like instrumental drift carries no information. If $Jv$ lies in the span of $A$ for some $v\neq0$, a change of the film parameters along $v$ is undetermined to first order.

Enlarging $P$ enlarges $C$ in the sense of quadratic forms, which reduces $C^{-1}$ and $J^TC^{-1}J$. At fixed $J$ the error bars therefore cannot shrink as the prior widens.

A fit that sets $\eta=\mu$ and uses $N$ has, to first order, the error $\delta\theta=G(Au+\varepsilon)$ with $G=(J^TN^{-1}J)^{-1}J^TN^{-1}$. Since $GNG^T=(J^TN^{-1}J)^{-1}$, its real covariance is

$$GCG^T=(J^TN^{-1}J)^{-1}+(GA)P(GA)^T. \tag{8}$$

The fit quotes the first term and omits the second.

## (f) A hafnium oxide film on silicon

**Apply both fits to a simulated reflectance scan of a 300 nm film with a drifting lamp.**

Light of vacuum wavelength $\lambda$ falls at $\varphi=60^\circ$, polarised perpendicular to the plane of incidence. For a medium of index $n_j$ let $y_j=\sqrt{n_j^2-\sin^2\varphi}$, with $j=0,1,2$ for air, film and silicon. Continuity of the tangential fields gives the interface amplitudes $r_{ij}=(y_i-y_j)/(y_i+y_j)$. A round trip in a film of thickness $t$ adds the phase $\Delta=4\pi y_1t/\lambda$.

The wave transmitted into the film and back out carries the factor $1-r_{01}^2$, and each further internal reflection at the top carries $-r_{01}$. Summing the geometric series,

$$\rho=r_{01}+\frac{(1-r_{01}^2)r_{12}e^{i\Delta}}{1+r_{01}r_{12}e^{i\Delta}}=\frac{r_{01}+r_{12}e^{i\Delta}}{1+r_{01}r_{12}e^{i\Delta}},$$

$$R=|\rho|^2=\frac{r_{01}^2+r_{12}^2+2r_{01}r_{12}\cos\Delta}{1+r_{01}^2r_{12}^2+2r_{01}r_{12}\cos\Delta}.$$

The indices are rough typical ones, with $\lambda$ in nm. The film has $n_1=n+15000\,(\lambda^{-2}-633^{-2})$, and silicon has $n_2^2=1+10.7\lambda^2/(\lambda^2-310^2)$. The unknowns are $\theta=(t,n)$, with true values 300.0 nm and 2.000. The reflectance is 0.528 at 500 nm and 0.0905 at 700 nm.

The data are $\ln R$ at 71 wavelengths from 500 to 850 nm, with independent noise of standard deviation 0.003. With $x=(\lambda-675)/175$, lamp drift adds $\eta_1+\eta_2x+\eta_3x^2$. The prior means are $(0.01,0,0)$ and the independent prior standard deviations are $(0.02,0.01,0.005)$. The simulated scan contains the drift $(0.025,-0.008,0.004)$.

Nonlinear least squares gives:

| Quantity | Joint fit | Reduced fit |
|---|---:|---:|
| $t$ (nm) | 299.908 ± 0.067 | 299.908 ± 0.067 |
| $n$ | 2.0004 ± 0.0004 | 2.0004 ± 0.0004 |
| correlation of $t$ and $n$ | −0.975 | −0.975 |
| minimum $\chi^2$ | 50.45 | 50.45 |

The joint fit has $71+3$ terms and 5 parameters, the reduced fit 71 terms and 2 parameters. Both leave 69 degrees of freedom. The minimum lies about 1.6 standard deviations, $\sqrt{2\times69}\approx11.7$ each, below 69. Equation (3) returns the drift $(0.0237,-0.0077,0.0047)$, as does the joint fit.

The error bar follows from the information matrix

$$J^TC^{-1}J=\begin{pmatrix}4424.38&786078.1\\786078.1&147006005\end{pmatrix},$$

where the first parameter is measured in nm. Its determinant is $6.5041\times10^{11}-6.1792\times10^{11}=3.249\times10^{10}$, so

$$\sigma_t=\sqrt{\frac{1.47006\times10^8}{3.249\times10^{10}}}\ \text{nm}=0.067\ \text{nm}.$$

With the drift known, $\sigma_t$ would be 0.043 nm; with a completely free drift, 0.068 nm. The chosen prior is thus close to the wide limit: the scan itself determines the drift well enough for the prior to add little.

Setting the drift to its prior mean gives $t=299.06$ nm for the same scan. This is 0.94 nm below the true value, or about 22 times the 0.043 nm that such a fit quotes. Here the fault shows in the residuals: $\chi^2$ is about 1650 for 69 degrees of freedom. In 2000 simulated scans with fresh drift and noise, its thickness scattered by 1.46 nm, as (8) predicts. The full fit scattered by 0.069 nm, against 0.067 nm from (6); the sampling uncertainty of such a scatter is 1.6 percent of its value.

With the full Hessian in place of the Gauss–Newton matrix, $\sigma_t$ changes only from 0.06726 to 0.06728 nm, and the joint and reduced fits again agree. The second derivatives of the model are therefore unimportant for this scan.

## (g) When the nuisance pattern depends on the film

**Let an unknown gain multiply the raw reflectance. Does the equality of the estimates survive?**

Now $y=(1+g)R(\theta)+\varepsilon$, with $N=\sigma^2 1$ and $g\sim\mathcal N(0,s^2)$. This has the earlier form with $A=R(\theta)$, so $C=\sigma^21+s^2RR^T$ depends on $\theta$. Equations (1) to (5) hold at each fixed $\theta$, but the normalisation of the marginal density now varies:

$$-2\ln p(y|\theta)=r^TC^{-1}r+\ln\det C(\theta)+\text{const},\qquad r=y-R(\theta).$$

The joint fit minimises the first term alone. Equation (4), with $P=s^2$ and $K=s^{-2}+R^TR/\sigma^2$, gives

$$\ln\det C=M\ln\sigma^2+\ln\left(1+\frac{s^2}{\sigma^2}R^TR\right).$$

Vary only $t$, and write $\chi^2(t)=r^TC^{-1}r$. If the joint minimum is at $t_0$, the marginal one at $t_0+\delta$ satisfies $(\chi^2)''\delta+(\ln\det C)'\approx0$, so

$$\delta\approx-\frac{(\ln\det C)'}{(\chi^2)''}. \tag{9}$$

For the 300 nm film at $60^\circ$, with $n$ fixed at 2.000, noiseless data, $\sigma=0.03$ and $s=0.05$, the shift is $-2.1\times10^{-4}$ nm, both from (9) and from direct minimisation. It is negligible here, but it is not zero, and (9) shows that, for a given slope of $\ln\det C$, it is larger when the data constrain $t$ more weakly.

Taking logarithms removes the dependence: $\ln[(1+g)R]=\ln R+\ln(1+g)$, so the logarithmic gain is additive with a constant pattern. The Gaussian prior is then placed on $\ln(1+g)$. The noise of $\ln R$ must also have a covariance independent of $\theta$, as it does for small, constant relative noise.

## (h) What the error bar leaves out

**Compare the statistical error with effects absent from the model.**

Each effect below was put into noiseless data for the 300 nm film, which were then fitted by the reduced model without it. The entries are the shifts of the estimates.

| Effect | Shift of $t$ (nm) | Shift of $n$ |
|---|---:|---:|
| 1 nm SiO₂ (index 1.46) under the film | +1.19 | −0.0001 |
| extra 1 nm half-dense top layer | +0.51 | −0.0000 |
| angle larger by 0.1° | −0.35 | +0.0015 |
| silicon absorption | +0.27 | −0.0007 |
| film dispersion 10 percent larger | +0.27 | −0.0022 |
| stray light adding 0.0005 to $R$ | −0.25 | +0.0013 |
| wavelength offset 0.2 nm | −0.12 | +0.0002 |

The top layer has the mean permittivity of film and air. The absorption uses a rough extinction coefficient $0.07\,e^{-(\lambda-500)/120}$, with $\lambda$ in nm. It gives an absorption depth of 18 µm at 850 nm, far less than the thickness of an ordinary wafer, so reflection from the back is neglected. A uniform passband 5 nm wide, a uniform $\pm1^\circ$ angular spread, 0.1 percent of light in the other polarisation and a silicon index higher by 0.001 (a few kelvin of warming) each shift $t$ by less than 0.1 nm. The profile matters: a triangular slit function of 5 nm full width at half maximum shifts $t$ by $-0.13$ nm, and a Gaussian angular spread of $1^\circ$ standard deviation by $-0.23$ nm. Published tables of the silicon index differ by about 0.01 in this range, and an index higher by 0.01 shifts $t$ by about $+0.5$ nm.

An index near 2 is a reasonable rough value for dense HfO₂, but it varies with deposition. A thickness of 300 nm belongs to optical coatings; gate dielectrics are a few nanometres thick, and these error bars do not carry over to them. The noise and drift are chosen values. At the sizes chosen in the table, the assumption of one uniform layer on bare silicon is the most costly: an oxide layer of about 1 nm is plausible at such an interface, and it moves the thickness by about 18 times the statistical error while leaving $\chi^2$ almost unchanged. The ranking depends on those sizes; a film dispersion wrong by about 40 percent would move $t$ by about 1 nm as well. The 0.067 nm is therefore a precision within the stated model, not the accuracy of the film thickness.

Some of these errors can be added to $\eta$. A small angle error, for example, has the pattern $\partial f/\partial\varphi$, which depends on $\theta$. Evaluating it at a fixed trial film makes it a constant column of $A$, and parts (a) to (d) then apply to that linearised model. The approximation requires the angle error to be small and the trial film to be close to the fitted one. Such a column need not remove the shift. With a prior standard deviation of 0.1° for the angle, $\sigma_t$ grows to about 0.3 nm, because this scan determines the angle poorly: the error bar now allows for the angle error, but most of the shift remains.
